# Level-set growth spirals with a multivalued angle and harmless branch cuts: a program that tests the result

```python
"""
Spiral steps from a level-set field phi and a multivalued angle theta.
Result under test: with theta = sum_j m_j arg(x - a_j) and u = phi - theta,
  steps  = {u in 2 pi Z},
  height = theta0/(2 pi) + floor((phi - theta0)/(2 pi))   [layers]
is the same for every branch theta0 and jumps only at true steps, and
  phi_t = v0 |grad u| (1 + rho_c div(grad u/|grad u|))
moves the steps with normal speed v0 (1 - rho_c * curvature).
a_j: dislocation positions, m_j: signed number of steps each one emits,
rho_c: critical radius, v0: speed of a straight step.
Simulations use rho_c = v0 = 1; the Zn example restores nm and s.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import iv, kv

TWO_PI = 2 * np.pi
rng = np.random.default_rng(7)


def make_grid(h, half_width):
    n = 2 * int(round(half_width / h))
    x = (np.arange(n) - n / 2 + 0.5) * h
    return np.meshgrid(x, x, indexing="ij")


def branch_angles(X, Y, defects, cut=0.3, scramble=False):
    """One single-valued angle per dislocation; the cut is arbitrary."""
    result = []
    for a, b, m in defects:
        z = (X - a) + 1j * (Y - b)
        angle = np.angle(z * np.exp(-1j * cut)) + cut
        if scramble:
            angle = angle + TWO_PI * rng.integers(-3, 4, size=X.shape)
        result.append(angle)
    return result


def total_angle(X, Y, defects, cut=0.3):
    angles = branch_angles(X, Y, defects, cut)
    return sum(d[2] * ang for d, ang in zip(defects, angles))


def wrap(d):
    return d - TWO_PI * np.round(d / TWO_PI)


def edge_increments(X, Y, defects, cut=0.3, scramble=False):
    """Change of theta along grid edges, reduced per dislocation."""
    gx = np.zeros((X.shape[0] - 1, X.shape[1]))
    gy = np.zeros((X.shape[0], X.shape[1] - 1))
    angles = branch_angles(X, Y, defects, cut, scramble)
    for d, ang in zip(defects, angles):
        gx += d[2] * wrap(np.diff(ang, axis=0))
        gy += d[2] * wrap(np.diff(ang, axis=1))
    return gx, gy


def grad_theta(X, Y, defects):
    tx, ty = 0.0, 0.0
    for a, b, m in defects:
        r2 = (X - a) ** 2 + (Y - b) ** 2
        tx = tx - m * (Y - b) / r2
        ty = ty + m * (X - a) / r2
    return tx, ty


def layer_height(phi, theta):
    return theta / TWO_PI + np.floor((phi - theta) / TWO_PI)


def minmod(a, b):
    return 0.5 * (np.sign(a) + np.sign(b)) * np.minimum(abs(a), abs(b))


def phi_rate(phi, gx, gy, h):
    """Right-hand side of the field equation, from edge slopes of u."""
    n = phi.shape[0]
    ex = np.zeros((n + 1, n))
    ey = np.zeros((n, n + 1))
    ex[1:-1] = (phi[1:] - phi[:-1] - gx) / h
    ey[:, 1:-1] = (phi[:, 1:] - phi[:, :-1] - gy) / h
    sx = ex[1:] - ex[:-1]
    sy = ey[:, 1:] - ey[:, :-1]
    lx = np.zeros_like(ex)
    ly = np.zeros_like(ey)
    lx[1:-1] = 0.5 * minmod(sx[:-1], sx[1:])
    ly[:, 1:-1] = 0.5 * minmod(sy[:, :-1], sy[:, 1:])
    # growth carries information from larger u to smaller u
    px = np.maximum(np.maximum((ex - lx)[1:], -(ex + lx)[:-1]), 0)
    py = np.maximum(np.maximum((ey - ly)[:, 1:], -(ey + ly)[:, :-1]), 0)
    ux = 0.5 * (ex[1:] + ex[:-1])
    uy = 0.5 * (ey[:, 1:] + ey[:, :-1])
    uxy = np.zeros_like(phi)
    uxy[:, 1:-1] += (ux[:, 2:] - ux[:, :-2]) / (4 * h)
    uxy[1:-1] += (uy[2:] - uy[:-2]) / (4 * h)
    ux2, uy2 = ux * ux, uy * uy
    bend = (sx * uy2 + sy * ux2) / h - 2 * ux * uy * uxy
    return np.sqrt(px * px + py * py) + bend / (ux2 + uy2 + 1e-12)


def evolve(phi, gx, gy, h, duration):
    steps = int(np.ceil(duration / (0.25 * h * h)))
    dt = duration / steps
    for _ in range(steps):
        k1 = phi_rate(phi, gx, gy, h)
        k2 = phi_rate(phi + dt * k1, gx, gy, h)
        phi = phi + 0.5 * dt * (k1 + k2)
    return phi


def long_run(defects, h, half_width=8.0, t_first=30.0, t_last=10.0):
    X, Y = make_grid(h, half_width)
    gx, gy = edge_increments(X, Y, defects)
    early = evolve(np.zeros_like(X), gx, gy, h, t_first)
    late = evolve(early, gx, gy, h, t_last)
    return late, (late - early).mean() / t_last


# ---- height formula against walks that never use a branch of theta ----
mixed = [(-2.0, 0.0, 2), (2.0, 0.0, -1)]


def sample_phi(x, y):
    return 0.7 - 0.9 * np.hypot(x, y + 1) + 0.5 * np.sin(0.6 * x)


s = np.linspace(0, 1, 40001)
walks = []
for bump in (4 * np.sin(np.pi * s), -4 * np.sin(np.pi * s),
             4 * np.sin(TWO_PI * s)):
    px, py = -5 + 10 * s, -1.3 + 2.4 * s + bump
    tx, ty = grad_theta(0.5 * (px[1:] + px[:-1]),
                        0.5 * (py[1:] + py[:-1]), mixed)
    ramp = np.sum(tx * np.diff(px) + ty * np.diff(py)) / TWO_PI
    phase = np.exp(1j * sample_phi(px, py))
    for a, b, m in mixed:
        z = (px - a) + 1j * (py - b)
        phase = phase * (z / abs(z)) ** (-m)
    up = (phase.imag[:-1] < 0) & (phase.imag[1:] >= 0)
    down = (phase.imag[:-1] >= 0) & (phase.imag[1:] < 0)
    near_zero = phase.real[1:] > 0
    crossed = int(np.sum(up & near_zero)) - int(np.sum(down & near_zero))
    walks.append((ramp, crossed, ramp + crossed))
ends_x, ends_y = np.array([-5.0, 5.0]), np.array([-1.3, 1.1])
formula_rise = []
for cut in (0.3, 1.1, 2.0, 4.4):
    th = total_angle(ends_x, ends_y, mixed, cut)
    hh = layer_height(sample_phi(ends_x, ends_y), th)
    formula_rise.append(hh[1] - hh[0])
for w in walks:
    assert np.allclose(formula_rise, w[2], atol=1e-5)

# ---- edge increments: line integral, charge, scrambled cuts ----
h = 0.25
like_pair = [(-2.0, 0.0, 2), (2.0, 0.0, 2)]
X, Y = make_grid(h, 8.0)
gx, gy = edge_increments(X, Y, like_pair)
nodes, weights = np.polynomial.legendre.leggauss(24)
integral = np.zeros_like(gx)
for node, weight in zip(nodes, weights):
    tx, _ = grad_theta(X[:-1] + 0.5 * h * (1 + node), Y[:-1], like_pair)
    integral += 0.5 * h * weight * tx
edge_error = np.max(abs(integral - gx))
assert edge_error < 1e-9


def cell_charge(ax, ay):
    return (ax[:, :-1] + ay[1:] - ax[:, 1:] - ay[:-1]) / TWO_PI


expected = np.zeros((X.shape[0] - 1, X.shape[1] - 1))
for a, b, m in like_pair:
    i = np.searchsorted(X[:, 0], a) - 1
    j = np.searchsorted(Y[0], b) - 1
    expected[i, j] += m
assert np.allclose(cell_charge(gx, gy), expected, atol=1e-10)
theta_pair = total_angle(X, Y, like_pair)
joint = cell_charge(wrap(np.diff(theta_pair, axis=0)),
                    wrap(np.diff(theta_pair, axis=1)))
false_cells = int(np.sum(abs(joint - expected) > 0.5))
assert false_cells > 0

phi_fixed = evolve(np.zeros_like(X), gx, gy, h, 2.0)
phi_moved = np.zeros_like(X)
for k in range(8):
    new = edge_increments(X, Y, like_pair, cut=0.7 * k, scramble=True)
    phi_moved = evolve(phi_moved, new[0], new[1], h, 0.25)
recut_change = np.max(abs(phi_fixed - phi_moved))
assert recut_change < 1e-7

# ---- a step-free terrace beside a straight step must stay at rest ----
opposite = [(-2.0, 0.0, 1), (2.0, 0.0, -1)]
Z = X + 1j * Y
phi_flat = np.angle((Z + 2) / (Z - 2))  # cut lies on the joining segment
ox, oy = edge_increments(X, Y, opposite)
away = (abs(Y) > 3 * h) | (abs(X) > 2 + 3 * h)
rest_rate = np.max(abs(phi_rate(phi_flat, ox, oy, h))[away])
tx, _ = grad_theta(X, Y, opposite)
nodal = (phi_flat[2:] - phi_flat[:-2]) / (2 * h) - tx[1:-1]
nodal_slope = np.max(abs(nodal[away[1:-1]]))
assert rest_rate < 1e-9 and nodal_slope > 1e-3

# ---- circular island: exact law dR/dt = 1 - 1/R ----
R0, t_island = 3.0, 4.0
island = evolve(R0 - np.hypot(X, Y), 0 * gx, 0 * gy, h, t_island)
mid = X.shape[0] // 2
r_row = np.hypot(X[mid:, mid], Y[mid:, mid])
R_grid = np.interp(0.0, island[mid:, mid][::-1], r_row[::-1])
R_exact = brentq(lambda R: R + np.log(R - 1) - R0 - np.log(R0 - 1)
                 - t_island, 1.001, 20)
assert abs(R_grid / R_exact - 1) < 0.015


# ---- steadily rotating spiral from its ordinary differential equation ----
def spiral_solution(w, r_end, r_eval=None):
    def slope(r, q):
        g = 1 + q * q
        return g * (np.sqrt(g) - w * r - q / r)

    def too_steep(r, q):
        return q[0] - 50

    def turns_back(r, q):
        return q[0]
    too_steep.terminal = turns_back.terminal = True
    r0 = 1e-3
    return solve_ivp(slope, (r0, r_end), [r0 / 2 - w * r0 * r0 / 3],
                     events=[too_steep, turns_back], t_eval=r_eval,
                     rtol=1e-9, atol=1e-11)


low, high = 0.2, 0.5
for _ in range(34):
    trial = 0.5 * (low + high)
    if spiral_solution(trial, 40.0).t_events[0].size:
        low = trial
    else:
        high = trial
omega = 0.5 * (low + high)
arm_spacing = TWO_PI / omega
r_fine = np.linspace(1, 5, 401)
q_over_r = spiral_solution(omega, 5.0, r_fine).y[0] / r_fine
drop_ode = np.sum(0.5 * (q_over_r[1:] + q_over_r[:-1])) * 0.01

# ---- simulations: one centre, like pair, opposite pairs ----
one = [(0.0, 0.0, 2)]
_, rate_coarse = long_run(one, 0.5)
phi_one, rate_one = long_run(one, h)
drop_grid = (np.interp(1.0, r_row, phi_one[mid:, mid])
             - np.interp(5.0, r_row, phi_one[mid:, mid])) / 2
assert abs(rate_one / (2 * omega) - 1) < 0.04
assert abs(drop_grid / drop_ode - 1) < 0.05

phi_pair, rate_pair = long_run(like_pair, h)
_, rate_wide = long_run([(-2.0, 0.0, 2), (2.0, 0.0, -2)], h)
_, rate_close = long_run([(-0.5, 0.0, 2), (0.5, 0.0, -2)], h)
pair_ratio = rate_pair / rate_one
transit_ratio = 2 / (1 + 2 * 4.0 / arm_spacing)
assert 1.02 < pair_ratio < 2.0
assert rate_wide / rate_one > 0.5
assert abs(rate_close / rate_one) < 0.05

# ---- count artificial steps in the simulated surface ----
true_edges, bad_tracked, bad_frozen = 0, 0, 0
surfaces = []
for cut in (0.3, 2.2):
    th = total_angle(X, Y, like_pair, cut)
    surfaces.append(layer_height(phi_pair, th))
    index = np.floor((phi_pair - th) / TWO_PI)
    start = np.mod(phi_pair - th, TWO_PI)
    true_edges = bad_tracked = 0
    for axis, g in ((0, gx), (1, gy)):
        first = start[:-1] if axis == 0 else start[:, :-1]
        du = np.diff(phi_pair, axis=axis) - g
        real = np.floor((first + du) / TWO_PI)
        jump = np.diff(surfaces[-1], axis=axis) - g / TWO_PI
        true_edges += int(np.sum(real != 0))
        bad_tracked += int(np.sum(abs(jump - real) > 1e-6))
        if cut == 0.3:
            bad_frozen += int(np.sum(np.diff(index, axis=axis) != real))
    assert bad_tracked == 0
surface_change = np.max(abs(surfaces[0] - surfaces[1]))
assert surface_change < 1e-9 and bad_frozen > 0 and true_edges > 0

# ---- Zn basal plane, rough typical inputs ----
T, sigma, p_torr = 550.0, 0.01, 5e-4
a_nm, c_nm = 0.266, 0.495
edge_eV, diff_nm, shear_GPa = 0.10, 20.0, 40.0
kT = sc.k * T / sc.e
site = np.sqrt(3) / 2 * a_nm ** 2
layer = c_nm / 2
beta = edge_eV / a_nm
dmu = kT * np.log(1 + sigma)
rho_c = site * beta / dmu
mass = 65.38 * sc.atomic_mass
flux = p_torr * sc.torr / np.sqrt(TWO_PI * mass * sc.k * T) * 1e-18
v0 = 2 * diff_nm * sigma * flux * site
to_growth = v0 / rho_c * layer / TWO_PI
grow_one, grow_pair = rate_one * to_growth, rate_pair * to_growth
spacing_nm = arm_spacing * rho_c / 2
tilt = np.degrees(np.arctan(layer / spacing_nm))
overlap_core = 1 - np.tanh(rho_c / diff_nm)
overlap_far = 1 - np.tanh(spacing_nm / (2 * diff_nm))
xr = 2 * rho_c / diff_nm
curved = 0.5 * (iv(1, xr) / iv(0, xr) + kv(1, xr) / kv(0, xr)) - 1
strain = (shear_GPa * 1e9 * 1e-27 / sc.e * c_nm ** 2 * site * layer
          / (8 * np.pi ** 2))
barrier = np.pi * beta * rho_c / kT
kink_nm = a_nm * (1 + 0.5 * np.exp(0.5 * edge_eV / kT))
speed_spread = 0.10
turns_to_meet = 0.5 / speed_spread

print("TESTS (lengths in rho_c, times in rho_c/v0)")
for name, w in zip(("above", "below", "between"), walks):
    print(f"walk {name}: ramp {w[0]:.4f}, steps {w[1]:d}, "
          f"rise {w[2]:.4f} layers")
print(f"rise from height formula: {formula_rise[0]:.4f} layers")
print(f"edge increment minus line integral: {edge_error:.1e} rad")
print(f"cells with false charge, joint reduction: {false_cells}")
print(f"change of phi when cuts are scrambled: {recut_change:.1e} rad")
print(f"step-free terrace, edge scheme, rate: {rest_rate:.1e} v0/rho_c")
print(f"step-free terrace, nodal gradient, slope: {nodal_slope:.3f} rad/rho_c")
print(f"island radius from {R0:.1f} after t={t_island:.1f}: grid "
      f"{R_grid:.3f}, exact law {R_exact:.3f}")
print(f"omega from spiral equation: {omega:.6f} v0/rho_c")
print(f"omega on grid h=0.50: {rate_coarse / 2:.4f} v0/rho_c")
print(f"omega on grid h=0.25: {rate_one / 2:.4f} v0/rho_c")
print(f"phi drop r=1 to 5 per arm: grid {drop_grid:.3f}, "
      f"equation {drop_ode:.3f} rad")
print(f"single-arm spacing: {arm_spacing:.3f} rho_c")
print(f"like pair, d=4: rate / one centre = {pair_ratio:.3f}")
print(f"  transit-time estimate: {transit_ratio:.3f}")
print(f"opposite pair, d=4: rate / one centre = {rate_wide/rate_one:.3f}")
print(f"opposite pair, d=1: grid creep / one centre = {rate_close/rate_one:.1e}")
print(f"grid edges crossed by true steps: {true_edges}")
print(f"artificial step edges, cut follows step: {bad_tracked}")
print(f"artificial step edges, frozen cut: {bad_frozen}")
print(f"surface change for another cut: {surface_change:.1e} layers")
print("ZN BASAL PLANE (rough inputs)")
print(f"T {T:.0f} K, supersaturation {sigma:.2f}, p {p_torr:.0e} Torr")
print(f"a {a_nm:.3f} nm, c {c_nm:.3f} nm, step height {layer:.4f} nm")
print(f"step free energy {edge_eV:.2f} eV/atom = {beta:.3f} eV/nm")
print(f"diffusion length {diff_nm:.0f} nm, shear {shear_GPa:.0f} GPa")
print(f"kT {kT:.5f} eV, site area {site:.5f} nm2")
print(f"driving force {dmu * 1e3:.4f} meV/atom")
print(f"vapour flux {flux:.1f} atoms/(nm2 s)")
print(f"critical radius {rho_c:.2f} nm, step speed {v0:.2f} nm/s")
print(f"pair separation {4 * rho_c:.1f} nm")
print(f"turn time of one centre {2*TWO_PI/rate_one*rho_c/v0:.2f} s")
print(f"far step spacing, two arms {spacing_nm:.1f} nm")
print(f"hillock slope {tilt:.4f} degrees")
print(f"growth, one dislocation {grow_one:.5f} nm/s = "
      f"{grow_one * 3600:.1f} nm/h")
print(f"growth, like pair {grow_pair:.5f} nm/s = "
      f"{grow_pair * 3600:.1f} nm/h")
print("NEGLECTED EFFECTS")
print(f"speed loss by overlap, arms 2 rho_c apart: {100*overlap_core:.2f} %")
print(f"speed loss by overlap, far arms: {100 * overlap_far:.1e} %")
print(f"capture change at radius 2 rho_c: {100 * curved:.2f} %")
print(f"strain / driving force at rho_c: "
      f"{100 * strain / rho_c ** 2 / dmu:.2f} %")
print(f"radius where strain = driving force: {np.sqrt(strain/dmu):.2f} nm")
print(f"terrace nucleation barrier: {barrier:.0f} kT")
print(f"kink spacing: {kink_nm:.2f} nm")
print(f"turns until arms meet, speeds {100 * speed_spread:.0f} % apart: "
      f"{turns_to_meet:.1f}")
print("all tests passed")
```

Running it gives:

```
TESTS (lengths in rho_c, times in rho_c/v0)
walk above: ramp -0.6073, steps 1, rise 0.3927 layers
walk below: ramp 0.3927, steps 0, rise 0.3927 layers
walk between: ramp -1.6073, steps 2, rise 0.3927 layers
rise from height formula: 0.3927 layers
edge increment minus line integral: 3.1e-15 rad
cells with false charge, joint reduction: 8
change of phi when cuts are scrambled: 1.3e-14 rad
step-free terrace, edge scheme, rate: 5.0e-15 v0/rho_c
step-free terrace, nodal gradient, slope: 0.027 rad/rho_c
island radius from 3.0 after t=4.0: grid 6.067, exact law 6.070
omega from spiral equation: 0.330958 v0/rho_c
omega on grid h=0.50: 0.3486 v0/rho_c
omega on grid h=0.25: 0.3376 v0/rho_c
phi drop r=1 to 5 per arm: grid 1.615, equation 1.559 rad
single-arm spacing: 18.985 rho_c
like pair, d=4: rate / one centre = 1.312
  transit-time estimate: 1.407
opposite pair, d=4: rate / one centre = 1.095
opposite pair, d=1: grid creep / one centre = 2.9e-02
grid edges crossed by true steps: 192
artificial step edges, cut follows step: 0
artificial step edges, frozen cut: 83
surface change for another cut: 1.8e-15 layers
ZN BASAL PLANE (rough inputs)
T 550 K, supersaturation 0.01, p 5e-04 Torr
a 0.266 nm, c 0.495 nm, step height 0.2475 nm
step free energy 0.10 eV/atom = 0.376 eV/nm
diffusion length 20 nm, shear 40 GPa
kT 0.04740 eV, site area 0.06128 nm2
driving force 0.4716 meV/atom
vapour flux 926.2 atoms/(nm2 s)
critical radius 48.85 nm, step speed 22.70 nm/s
pair separation 195.4 nm
turn time of one centre 40.05 s
far step spacing, two arms 463.7 nm
hillock slope 0.0306 degrees
growth, one dislocation 0.01236 nm/s = 44.5 nm/h
growth, like pair 0.01621 nm/s = 58.4 nm/h
NEGLECTED EFFECTS
speed loss by overlap, arms 2 rho_c apart: 1.50 %
speed loss by overlap, far arms: 1.7e-08 %
capture change at radius 2 rho_c: -0.57 %
strain / driving force at rho_c: 1.04 %
radius where strain = driving force: 4.99 nm
terrace nucleation barrier: 1217 kT
kink spacing: 0.65 nm
turns until arms meet, speeds 10 % apart: 5.0
all tests passed
```
